# Electron spill-out onto point charges and the effect of core potentials: a numerical check

```python
# Electron spill-out onto a bare point charge +q, two-centre model, Hartree atomic units.
# Anion: zero-range well, psi ~ 1/s - kap, at distance R from site C (s = distance to anion).
# Site: -q/r (bare) or -q/r + sum_l B_l P_l/r^2, lam_l(lam_l+1) = l(l+1)+2B_l, l=0,1 (ECP).
# Result under test: levels solve g(E) = -kap, g = regular part of 2 pi G_C(r,R;E),
#   g = 2k Gamma(1-nu)[W'M' - (1/4-nu/z)WM] + sum_l (2l+1)(g_lam - g_l)/(2R^2),
#   k = sqrt(-2E), nu = q/k, z = 2kR, W, M Whittaker functions, g_lam radial Green function.
# The ground state lies below eps0 = -q^2/(2(lam_0+1)^2). For kap R >> 1 it sits mainly on C if
#   -kap^2/2-q/R lies well above eps0; near equality it is shared between the two centres.
# Anion branch, large R: E = -kap^2/2 - q/R - q^2/(8 kap^4 R^4) + (B0+3B1)/(2 kap^2 R^4).
# w0 = weight on lowest site state, P = probability in r < R/2, I = free-anion binding.
import numpy as np, sympy as sp, mpmath as mp
from math import ceil, log, exp, sqrt, pi
from scipy.special import gamma, roots_genlaguerre, ive, eval_legendre
from scipy.optimize import brentq
from scipy.linalg import eigh, solve_banded, eigh_tridiagonal
from scipy.constants import physical_constants
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
BARE = (0.0, 1.0)

def hypU(a, b, z):   # integral representation, then stable downward recurrence in a
    n = max(0, ceil(2 - a)); c = a + n
    s, w = roots_genlaguerre(40, c - 1)
    base = (1 + s/z)**(b - c - 2)
    u0 = z**(-c)/gamma(c)*np.sum(w*base*(1 + s/z))
    u1 = z**(-c - 1)/gamma(c + 1)*np.sum(w*s*base)
    for _ in range(n):
        u0, u1 = -(b - 2*c - z)*u0 - c*(c - b + 1)*u1, u0
        c -= 1
    return u0
def hyp1(a, b, z):
    term = 1.0 + 0*z; tot = 1.0 + 0*z
    for n in range(300):
        term = term*((a + n)/((b + n)*(n + 1)))*z
        tot = tot + term
    return tot
def W(nu, mu, z): return exp(-z/2)*z**(mu + .5)*hypU(mu - nu + .5, 1 + 2*mu, z)
def M(nu, mu, z): return np.exp(-z/2)*z**(mu + .5)*hyp1(mu - nu + .5, 1 + 2*mu, z)
def W_dW(nu, z):
    w = W(nu, .5, z); return w, ((z/2 - nu)*w - W(nu + 1, .5, z))/z
def M_dM(nu, z):
    m = M(nu, .5, z); return m, ((z/2 - nu)*m + (1 + nu)*M(nu + 1, .5, z))/z

for nu, mu, z in [(0.73, .5, 6.0), (1.8, 1.42, 9.0), (2.3, .5, 20.0), (1.2, 12.5, 8.0)]:
    assert abs(W(nu, mu, z)/float(mp.whitw(nu, mu, z)) - 1) < 1e-9
    assert abs(M(nu, mu, z)/float(mp.whitm(nu, mu, z)) - 1) < 1e-9
assert abs(W_dW(.73, 6.)[1]/float(mp.diff(lambda x: mp.whitw(.73, .5, x), 6.)) - 1) < 1e-8
assert abs(M_dM(.73, 6.)[1]/float(mp.diff(lambda x: mp.whitm(.73, .5, x), 6.)) - 1) < 1e-8

# closed-form Green function solves the Coulomb equation in prolate spheroidal coordinates
a, b, p, c, f, f1, h, h1 = sp.symbols('a b p c f f1 h h1')
Da = lambda e: sp.diff(e, a) + sp.diff(e, f)*f1 + sp.diff(e, f1)*(p**2 - c/(1 + a))*f
Db = lambda e: sp.diff(e, b) + sp.diff(e, h)*h1 + sp.diff(e, h1)*(p**2 - c/(1 + b))*h
psi = (f*h1 - f1*h)/(a - b)
res = Da((a**2 - 1)*Da(psi)) + Db((1 - b**2)*Db(psi)) + (c*(a - b) - p**2*(a**2 - b**2))*psi
assert sp.expand(sp.numer(sp.together(res))) == 0

def hostler(rv, R, q, E):
    k = sqrt(-2*E); nu = q/k
    r = np.linalg.norm(rv); s = np.linalg.norm(rv - np.array([0, 0, R]))
    w, dw = W_dW(nu, k*(r + R + s)); m, dm = M_dM(nu, k*(r + R - s))
    return gamma(1 - nu)*(w*dm - dw*m)/(2*pi*s)
def g_rad(lam, r, R, q, E):   # r <= R
    k = sqrt(-2*E); nu = q/k
    return gamma(lam + 1 - nu)/(k*gamma(2*lam + 2))*M(nu, lam + .5, 2*k*r)*W(nu, lam + .5, 2*k*R)
def g(E, R, q, lam):
    k = sqrt(-2*E); nu = q/k; z = 2*k*R
    w, dw = W_dW(nu, z); m, dm = M_dM(nu, z)
    out = 2*k*gamma(1 - nu)*(dw*dm - (.25 - nu/z)*w*m)
    for l in (0, 1):
        if lam[l] != l:
            out += (2*l + 1)/(2*R*R)*(g_rad(lam[l], R, R, q, E) - g_rad(l, R, R, q, E))
    return out
chan = lambda lam, l: lam[l] if l < 2 else float(l)
eps0 = lambda q, lam: -q*q/(2*(lam[0] + 1)**2)
Bcoef = lambda lam, l: (lam[l]*(lam[l] + 1) - l*(l + 1))/2
def residue(R, q, lam):
    be = q/(lam[0] + 1)
    u2 = (2*be)**(2*lam[0] + 3)/gamma(2*lam[0] + 3)*R**(2*lam[0] + 2)*exp(-2*be*R)
    return u2/(2*R*R)
def ground(kap, R, q, lam):
    e0 = eps0(q, lam)
    gap = exp(brentq(lambda t: g(e0 - exp(t), R, q, lam) + kap, log(1e-10), log(2.0), xtol=1e-13))
    E = e0 - gap; d = 1e-3*gap
    gp = (g(E + d, R, q, lam) - g(E - d, R, q, lam))/(2*d)
    x, wt = np.polynomial.legendre.leggauss(60); r = (x + 1)*R/4; wt = wt*R/4
    ins = sum((2*l + 1)/(4*pi*R*R)*np.sum(wt*g_rad(chan(lam, l), r, R, q, E)**2) for l in range(26))
    return E, gap, residue(R, q, lam)/(gap*gap*gp), ins/(gp/(2*pi))

for q, E in [(1, -0.37), (2, -0.9)]:
    R, r, ct = 4.4, 2.0, 0.3
    pw = sum((2*l + 1)/(4*pi*r*R)*eval_legendre(l, ct)*g_rad(l, r, R, q, E) for l in range(41))
    assert abs(pw/hostler(r*np.array([sqrt(1 - ct*ct), 0, ct]), R, q, E) - 1) < 1e-8
    for n in ([0, 0, 1.], [0, 0, -1.], [1., 0, 0]):
        reg = lambda s: 2*pi*hostler(np.array([0, 0, R]) + s*np.array(n), R, q, E) - 1/s
        assert abs(2*reg(1e-3) - reg(2e-3) - g(E, R, q, BARE)) < 1e-4

# independent road: separable Gaussian well of width bw, finite differences in partial waves about C
H = 0.01; N = 2200; rg = H*np.arange(1, N + 1)
WIDTHS = np.array([0.10, 0.16, 0.22, 0.28])
def fd_ground(kap, R, q, lam, gap_guess):
    pole = eigh_tridiagonal(1/H**2 + lam[0]*(lam[0] + 1)/(2*rg**2) - q/rg, np.full(N - 1, -.5/H**2),
                            eigvals_only=True, select='i', select_range=(0, 0))[0]
    inv_gap, prob = [], []
    for bw in WIDTHS:
        L = int(4.5*R/bw); ls = np.arange(L + 1)
        win = abs(rg - R) < 6*bw; x = 2*rg[win]*R/bw**2
        chi = np.zeros((L + 1, N))
        chi[:, win] = (np.sqrt(2*ls + 1)[:, None]*ive(ls[:, None] + .5, x[None, :])
                       * (rg[win]*np.exp(-(rg[win] - R)**2/bw**2)*np.sqrt(pi/(2*x)))[None, :])
        chi = chi.ravel()
        off = np.full(chi.size - 1, -.5/H**2); off[N - 1::N] = 0
        ab = np.zeros((3, chi.size)); ab[0, 1:] = off; ab[2, :-1] = off
        def resolve(diag):
            ab[1] = diag
            return solve_banded((1, 1), ab, chi, check_finite=False)
        free = (1/H**2 + (ls*(ls + 1.0))[:, None]/(2*rg**2)).ravel()
        target = chi @ resolve(free + kap*kap/2)      # well strength: free binding kap^2/2
        le = np.array([chan(lam, l) for l in ls])
        site = (1/H**2 + (le*(le + 1))[:, None]/(2*rg**2) - q/rg).ravel()
        t = brentq(lambda t: chi @ resolve(site - pole + exp(t)) - target,
                   log(gap_guess/5), log(gap_guess*5), xtol=1e-8)
        dens = (resolve(site - pole + exp(t)).reshape(L + 1, N)**2).sum(0)
        j = int(round(R/2/H)) - 1
        inv_gap.append(exp(-t)); prob.append((dens[:j].sum() + dens[j]/2)/dens.sum())
    ext = lambda y: np.polyfit(WIDTHS, y, 3)[-1]
    return pole, 1/ext(inv_gap), ext(prob)

def madelung(n):     # Evjen sum
    i = np.arange(-n, n + 1); w = np.where(abs(i) == n, .5, 1.)*(-1.0)**i
    d = np.sqrt(i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2); d[n, n, n] = np.inf
    return -np.sum(w[:, None, None]*w[None, :, None]*w[None, None, :]/d)
MAD = madelung(14); assert abs(MAD - madelung(10)) < 1e-4
print(f"rock-salt Madelung constant M = {MAD:.4f}")

# lowest empty cation levels: all-electron HF virtuals against LANL2DZ core potential
shells = lambda l, e, f, n: [[l, [e*f**i, 1.0]] for i in range(n)]
LAM = {}
for el, q in (('Na', 1), ('Mg', 2)):
    ion = gto.M(atom=f'{el} 0 0 0', charge=q, verbose=0,
                basis={el: shells(0, .004, 2.5, 19) + shells(1, .004, 2.5, 13)})
    mf = scf.RHF(ion); mf.kernel(); assert mf.converged
    ae = (mf.mo_energy[5], mf.mo_energy[6]); ec = []
    assert abs(mf.mo_energy[8] - mf.mo_energy[6]) < 1e-6
    for l in (0, 1):
        m1 = gto.M(atom=f'{el} 0 0 0', charge=q - 1, spin=1, verbose=0,
                   basis={el: shells(l, .004, 2.5, 11)}, ecp={el: 'lanl2dz'})
        ec.append(eigh(scf.hf.get_hcore(m1), m1.intor('int1e_ovlp'))[0][0])
        assert abs(ec[l]/ae[l] - 1) < 0.04
    lam = tuple(q/sqrt(-2*e) - 1 for e in ec); LAM[q] = lam
    assert ec[0] < ec[1] < -q*q/18 and lam[0] > 0 and lam[1] > 1
    print(f"{el} ion q={q}: bare s,p levels {-q*q/2:.4f} {-q*q/8:.4f} Ha")
    print(f"  all-electron HF s,p {ae[0]:.4f} {ae[1]:.4f} Ha; ECP s,p {ec[0]:.4f} {ec[1]:.4f} Ha")
    print(f"  lam0 {lam[0]:.4f} lam1 {lam[1]:.4f}; B0 {Bcoef(lam, 0):.4f}"
          f" B1 {Bcoef(lam, 1):.4f} Ha bohr^2")

for name, q, R, I, lattice in (('A', 1, 4.4, .125, 0), ('B', 1, 4.4, .125, 1), ('C', 2, 4.0, -.3, 1)):
    shift = lattice*(2*MAD*q - q - 1)/R; kap = sqrt(2*(I + shift)); EA = -kap*kap/2 - q/R
    print(f"case {name}: q={q} R={R} bohr I={I} Ha shift={shift:.4f} Ha kap={kap:.4f} 1/bohr"
          f" E_anion={EA:.4f} Ha")
    out = {}
    for tag, lam in (('bare', BARE), ('ECP', LAM[q])):
        e0 = eps0(q, lam); A = residue(R, q, lam); d = 1e-6
        assert abs(2*d*(g(e0 - d, R, q, lam) - g(e0 - 2*d, R, q, lam))/A - 1) < 1e-4
        assert np.all(np.diff([g(e0 - x, R, q, lam) for x in np.geomspace(1.9, 1.1e-4, 15)]) > 0)
        E, gap, w0, P = ground(kap, R, q, lam)
        pole, fgap, fP = fd_ground(kap, R, q, lam, gap)
        # tolerances: grid step 0.01 bohr and cubic extrapolation in the well width
        assert abs(pole - e0) < 1e-3 and abs(fgap - gap) < min(.03*gap, 3e-3)
        assert abs(fP - P) < .03*P + 1e-4
        assert (w0 > .5) == (EA > e0)
        out[tag] = (w0, P)
        print(f"  {tag}: eps0={e0:.4f} Ha A={A:.3e} Ha/bohr E={E:.5f} Ha ({E*EV:.3f} eV)"
              f" gap={gap:.4e} Ha")
        print(f"    w0={w0:.4f} P={P:.4f}; finite difference gap={fgap:.4e} Ha P={fP:.4f}")
    assert out['ECP'][1] < out['bare'][1] and out['ECP'][0] < .2
    if name == 'B':
        est = residue(R, q, BARE)*kap/(eps0(q, BARE) - EA)**2
        assert abs(est/out['bare'][0] - 1) < .1
        print(f"  two-level estimate of bare w0 = {est:.4f}")

# avoided crossing for the bare charge
q = 1
for R in (4.4, 6.0):
    e0 = eps0(q, BARE); A = residue(R, q, BARE); d = .01
    gu = g(e0 + d, R, q, BARE) + A/d; gl = g(e0 - d, R, q, BARE) - A/d
    kc = -(gu + gl)/2; t = sqrt(A*2*d/(gu - gl)); kloc = sqrt(-2*e0 - 2*q/R)
    E, gap, w0, P = ground(kc, R, q, BARE)
    assert abs(kc/kloc - 1) < .03 and abs(gap/t - 1) < .05 and abs(w0 - .5) < .05
    print(f"crossing q=1 R={R} bohr: kap_c={kc:.4f} (local {kloc:.4f}) 1/bohr")
    print(f"  t={t:.5f} Ha, exact gap={gap:.5f} Ha, w0={w0:.3f}")

# long range, q=1: anion branch is an excited state for the bare charge, the ground state with ECP
kap = .7; lam = LAM[1]; pol_err = []
for R in (16.0, 24.0):
    EA = -kap*kap/2 - 1/R
    Eb = brentq(lambda e: g(e, R, 1, BARE) + kap, EA - .01, EA + .01, xtol=1e-14)
    Ee = ground(kap, R, 1, lam)[0]
    pol_law = -1/(8*kap**4*R**4); tail_law = (Bcoef(lam, 0) + 3*Bcoef(lam, 1))/(2*kap**2*R**4)
    # next terms are of relative order 2/(kap R)^2
    assert abs((Eb - EA)/pol_law - 1) < .05
    assert abs((Ee - Eb)/tail_law - 1) < .05
    assert abs((Ee - EA)/(pol_law + tail_law) - 1) < .05
    pol_err.append(abs((Eb - EA)/pol_law - 1))
    # bare ground state lies within 1e-6 Ha of the 1s level
    assert g(-.5 - 1e-6, R, 1, BARE) < -kap and 1e-6*(1 - kap) > 1e3*residue(R, 1, BARE)
    print(f"q=1 kap={kap} 1/bohr R={R} bohr: E_anion={EA:.7f} Ha, ECP ground E={Ee:.7f} Ha")
    print(f"  polarization {Eb - EA:.3e} Ha (law {pol_law:.3e}); tail {Ee - Eb:.3e} Ha"
          f" (law {tail_law:.3e})")
assert pol_err[1] < pol_err[0]

# tail term by finite differences: full B/r^2 against B exp(-(r/rc)^2)/r^2
R, rc = 16.0, 4.0; E = -kap*kap/2 - 1/R
rr = H*np.arange(1, 4001); jR = int(round(R/H)) - 1
def fd_diag(l, extra):
    ab = np.zeros((3, rr.size)); ab[0, 1:] = -.5/H**2; ab[2, :-1] = -.5/H**2
    ab[1] = 1/H**2 + l*(l + 1)/(2*rr**2) - 1/rr + extra - E
    src = np.zeros(rr.size); src[jR] = 1/H
    return solve_banded((1, 1), ab, src)[jR]
change = lambda damp: sum((2*l + 1)/(2*R*R)*(fd_diag(l, Bcoef(lam, l)*damp/rr**2) - fd_diag(l, 0.0))
                          for l in (0, 1))
d_full, d_damp = change(1.0), change(np.exp(-(rr/rc)**2))
d_exact = g(E, R, 1, lam) - g(E, R, 1, BARE)
assert abs(d_full/d_exact - 1) < 1e-2 and abs(d_damp) < 1e-3*abs(d_full)
print(f"change of g at R={R} bohr: closed form {d_exact:.3e}, finite difference {d_full:.3e} 1/bohr")
print(f"  with Gaussian damping rc={rc} bohr: {d_damp:.1e} 1/bohr")

# RHF fluoride beside a site; delta = R - mu_z, electronic moment displaced towards the site
R = 4.4; SITE = shells(0, .03, 3.0, 7) + shells(1, .05, 3.0, 4)
def run(mol, dm0=None, hc=None):
    mf = scf.RHF(mol); mf.max_cycle = 100
    if hc is not None: mf.get_hcore = lambda *args: hc
    mf.kernel(dm0)
    if not mf.converged:
        mf = mf.newton(); mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    dm = mf.make_rdm1()
    return dm, np.sum(dm*mol.intor('int1e_r')[2])
def pair(el, fb, sb, ecp):
    return gto.M(atom=f'F 0 0 0; {el} 0 0 {R}', unit='Bohr', verbose=0, basis={'F': fb, el: sb},
                 ecp={el: 'lanl2dz'} if ecp else {})
def anion_only(mol, fb):
    fm = gto.M(atom='F 0 0 0', charge=-1, basis=fb, verbose=0); n = fm.nao
    return run(fm, hc=scf.hf.get_hcore(mol)[:n, :n])
def with_site(mol, dmF):
    dm0 = np.zeros((mol.nao, mol.nao)); n = dmF.shape[0]; dm0[:n, :n] = dmF
    return run(mol, dm0)[1]
bare_small = anion_only(pair('H', 'cc-pvtz', SITE, False), 'cc-pvtz')[1]
mb = pair('H', 'aug-cc-pvtz', SITE, False); dmb, bare_aug = anion_only(mb, 'aug-cc-pvtz')
bare_site = with_site(mb, dmb)
me = pair('Na', 'aug-cc-pvtz', SITE, True); dme, ecp_aug = anion_only(me, 'aug-cc-pvtz')
ecp_site = with_site(me, dme)
allel = run(pair('Na', 'aug-cc-pvtz', 'def2-tzvp', False))[1] - 10*R
print(f"RHF F- at R={R} bohr from the site, delta in e bohr:")
print(f"  bare +1, cc-pVTZ on F only      {bare_small:.3f}")
print(f"  bare +1, aug-cc-pVTZ on F only  {bare_aug:.3f}")
print(f"  bare +1, aug + 7s4p on site     {bare_site:.3f}")
print(f"  Na ECP, aug-cc-pVTZ on F only   {ecp_aug:.3f}")
print(f"  Na ECP, aug + 7s4p on site      {ecp_site:.3f}")
print(f"  all-electron Na (def2-TZVP)     {allel:.3f}")
assert 0 < bare_small < bare_aug < bare_site and ecp_aug < bare_aug
assert abs(ecp_site - allel) < .15*abs(bare_site - allel)
assert abs(ecp_site - ecp_aug) < .15*(bare_site - bare_aug)
print("finished without a failed check")
```

Running it gives:

```
rock-salt Madelung constant M = 1.7476
Na ion q=1: bare s,p levels -0.5000 -0.1250 Ha
  all-electron HF s,p -0.1818 -0.1094 Ha; ECP s,p -0.1806 -0.1091 Ha
  lam0 0.6637 lam1 1.1413; B0 0.5521 B1 0.2219 Ha bohr^2
Mg ion q=2: bare s,p levels -2.0000 -0.5000 Ha
  all-electron HF s,p -0.5406 -0.3837 Ha; ECP s,p -0.5393 -0.3856 Ha
  lam0 0.9257 lam1 1.2774; B0 0.8914 B1 0.4545 Ha bohr^2
case A: q=1 R=4.4 bohr I=0.125 Ha shift=0.0000 Ha kap=0.5000 1/bohr E_anion=-0.3523 Ha
  bare: eps0=-0.5000 Ha A=3.015e-04 Ha/bohr E=-0.50125 Ha (-13.640 eV) gap=1.2453e-03 Ha
    w0=0.9931 P=0.8024; finite difference gap=1.2454e-03 Ha P=0.8024
  ECP: eps0=-0.1806 Ha A=4.353e-03 Ha/bohr E=-0.34869 Ha (-9.488 eV) gap=1.6805e-01 Ha
    w0=0.0785 P=0.0098; finite difference gap=1.6805e-01 Ha P=0.0098
case B: q=1 R=4.4 bohr I=0.125 Ha shift=0.3398 Ha kap=0.9642 1/bohr E_anion=-0.6921 Ha
  bare: eps0=-0.5000 Ha A=3.015e-04 Ha/bohr E=-0.69273 Ha (-18.850 eV) gap=1.9273e-01 Ha
    w0=0.0078 P=0.0027; finite difference gap=1.9275e-01 Ha P=0.0027
  ECP: eps0=-0.1806 Ha A=4.353e-03 Ha/bohr E=-0.69069 Ha (-18.795 eV) gap=5.1005e-01 Ha
    w0=0.0162 P=0.0008; finite difference gap=5.1005e-01 Ha P=0.0008
  two-level estimate of bare w0 = 0.0079
case C: q=2 R=4.0 bohr I=-0.3 Ha shift=0.9976 Ha kap=1.1812 1/bohr E_anion=-1.1976 Ha
  bare: eps0=-2.0000 Ha A=1.801e-06 Ha/bohr E=-2.00000 Ha (-54.423 eV) gap=3.2692e-06 Ha
    w0=1.0000 P=0.9862; finite difference gap=3.2705e-06 Ha P=0.9862
  ECP: eps0=-0.5393 Ha A=2.893e-03 Ha/bohr E=-1.19545 Ha (-32.530 eV) gap=6.5615e-01 Ha
    w0=0.0080 P=0.0007; finite difference gap=6.5614e-01 Ha P=0.0007
crossing q=1 R=4.4 bohr: kap_c=0.7403 (local 0.7385) 1/bohr
  t=0.01498 Ha, exact gap=0.01503 Ha, w0=0.505
crossing q=1 R=6.0 bohr: kap_c=0.8163 (local 0.8165) 1/bohr
  t=0.00317 Ha, exact gap=0.00313 Ha, w0=0.507
q=1 kap=0.7 1/bohr R=16.0 bohr: E_anion=-0.3075000 Ha, ECP ground E=-0.3074892 Ha
  polarization -8.150e-06 Ha (law -7.944e-06); tail 1.897e-05 Ha (law 1.896e-05)
q=1 kap=0.7 1/bohr R=24.0 bohr: E_anion=-0.2866667 Ha, ECP ground E=-0.2866645 Ha
  polarization -1.584e-06 Ha (law -1.569e-06); tail 3.742e-06 Ha (law 3.745e-06)
change of g at R=16.0 bohr: closed form -2.710e-05, finite difference -2.710e-05 1/bohr
  with Gaussian damping rc=4.0 bohr: 1.3e-10 1/bohr
RHF F- at R=4.4 bohr from the site, delta in e bohr:
  bare +1, cc-pVTZ on F only      0.101
  bare +1, aug-cc-pVTZ on F only  0.429
  bare +1, aug + 7s4p on site     2.385
  Na ECP, aug-cc-pVTZ on F only   0.226
  Na ECP, aug + 7s4p on site      0.301
  all-electron Na (def2-TZVP)     0.380
finished without a failed check
```
